# Chebyshev degree of the Fermi function near the spectrum bottom: verification in Python

```python
"""
Chebyshev expansion of the Fermi function f(E) = 1/(1+exp((E-mu)/kT)).

Result under test: on an interval [Emin, Emax] of width W, with
m = mu - Emin and pi*kT << m << W, the degree for a largest error tol is
    N ~ ln(2/(pi*tol)) * sqrt(W*m) / (pi*kT),
because the coefficients decay as exp(-kappa*k), where exp(kappa) is the
parameter of the Bernstein ellipse through the nearest pole mu + i*pi*kT.
At m = 0 the degree scales as sqrt(W/kT) instead.
Energies are in hartree. Measured degrees come from a cosine transform of f
and use no knowledge of the poles.
"""
import numpy as np
from scipy.fft import dct
from scipy.special import expit
from scipy.constants import physical_constants

POINTS = 2**17
PHI = np.pi * (np.arange(POINTS) + 0.5) / POINTS
HEIGHT = np.cos(PHI / 2) ** 2          # (E - Emin)/W at the Chebyshev nodes


def coefficients(m, W, kT):
    """Chebyshev coefficients of f from its values at the nodes."""
    c = dct(expit((m - W * HEIGHT) / kT), type=2) / POINTS
    c[0] /= 2
    return c


def largest_error(c, degree):
    """Largest error on the node grid of the series cut after 'degree'."""
    tail = c / 2
    tail[:degree + 1] = 0.0
    return np.max(np.abs(dct(tail, type=3)))


def crossing_degree(m, W, kT, tol):
    """Degree N with error(N) <= tol < error(N-1), by bisection."""
    c = coefficients(m, W, kT)
    low, high = 0, POINTS // 2
    assert largest_error(c, low) > tol >= largest_error(c, high)
    while high - low > 1:
        middle = (low + high) // 2
        if largest_error(c, middle) > tol:
            low = middle
        else:
            high = middle
    return high


def ellipse_rate(m, W, kT):
    """kappa from the sum of distances of the pole to the two foci."""
    pole = m + 1j * np.pi * kT
    return np.arccosh((abs(pole) + abs(pole - W)) / W)


def ellipse_degree(m, W, kT, tol):
    return np.log(2 / (np.pi * tol)) / ellipse_rate(m, W, kT) - 0.5


def simple_degree(m, W, kT, tol):
    return np.log(2 / (np.pi * tol)) * np.sqrt(W * m) / (np.pi * kT)


W, m, kT, tol = 20.0, 0.2, 0.005, 1e-6
kelvin = physical_constants["hartree-kelvin relationship"][0]
print(f"width W = {W:.1f} hartree")
print(f"m = mu - Emin = {m:.2f} hartree")
print(f"kT = {kT:.4f} hartree, T = {kT * kelvin:.0f} K")
print(f"tolerance = {tol:.0e}")
print(f"pi*kT = {np.pi * kT:.5f} hartree, pi*kT/m = {np.pi * kT / m:.4f}")
print(f"ln(2/(pi*tol)) = {np.log(2 / (np.pi * tol)):.3f}")

# Coefficients: cosine transform against the sum over the poles of f.
c = coefficients(m, W, kT)
n = np.arange(20001)
z = 2 * m / W - 1 + 1j * (2 * n + 1) * 2 * np.pi * kT / W
root = np.sqrt(z - 1) * np.sqrt(z + 1)
log_w = np.log(z + root)
for k in (10, 100, 1000):
    pole_sum = 8 * kT / W * np.sum(np.exp(-k * log_w) / root).real
    assert abs(pole_sum - c[k]) < 1e-12
    print(f"c_{k}: transform {c[k]:.6e}, pole sum {pole_sum:.6e}")

# Decay rate from the coefficients alone: for A*exp(-kappa*k)*cos(k*t+a) the
# combination c_k^2 - c_(k+1)*c_(k-1) decays as exp(-2*kappa*k).
k1, k2 = 1000, 2000
d1, d2 = [c[k] ** 2 - c[k + 1] * c[k - 1] for k in (k1, k2)]
measured_rate = np.log(d1 / d2) / (2 * (k2 - k1))
kappa = ellipse_rate(m, W, kT)
kappa_inside = np.pi * kT / np.sqrt(m * (W - m))
kappa_bottom = np.pi * kT / np.sqrt(m * W)
assert abs(measured_rate / kappa - 1) < 1e-4
assert abs(kappa_inside / measured_rate - 1) < 0.01
assert abs(kappa_bottom / measured_rate - 1) < 0.02
print(f"kappa measured from coefficients = {measured_rate:.7f}")
print(f"kappa from ellipse = {kappa:.7f}")
print(f"kappa = pi kT/sqrt(m(W-m)) = {kappa_inside:.7f}")
print(f"kappa = pi kT/sqrt(m W) = {kappa_bottom:.7f}")

# Formula for the bottom region, valid also when m is comparable with kT.
for m_test in (0.0, 0.01, 0.05, 0.2):
    edge = np.sqrt(2 / W * (np.hypot(m_test, np.pi * kT) - m_test))
    assert abs(edge / ellipse_rate(m_test, W, kT) - 1) < 0.01

# Prefactor of the truncation error.
N0 = crossing_degree(m, W, kT, tol)
prefactor = largest_error(c, N0) * np.exp((N0 + 0.5) * kappa)
assert abs(prefactor * np.pi / 2 - 1) < 0.05
print(f"error prefactor measured = {prefactor:.4f}, 2/pi = {2 / np.pi:.4f}")

# Degrees for a range of chemical potentials.
print("m (hartree) | N measured | N ellipse | N sqrt(W m) law")
for m_test in (0.05, 0.1, 0.2, 0.4, 0.8):
    N = crossing_degree(m_test, W, kT, tol)
    N_ellipse = ellipse_degree(m_test, W, kT, tol)
    N_simple = simple_degree(m_test, W, kT, tol)
    assert abs(N_ellipse / N - 1) < 0.02
    assert abs(N_simple / N - 1) < 0.04
    print(f"{m_test:.2f} | {N} | {N_ellipse:.0f} | {N_simple:.0f}")

N_mid = crossing_degree(W / 2, W, kT, tol)
N_mid_ellipse = ellipse_degree(W / 2, W, kT, tol)
assert abs(N_mid_ellipse / N_mid - 1) < 0.01
assert abs(N0 / N_mid / (2 * np.sqrt(m / W)) - 1) < 0.02
print(f"mid-band: N measured {N_mid}, ellipse {N_mid_ellipse:.0f}")
print(f"N(m=0.2)/N(mid-band) = {N0 / N_mid:.4f}")
print(f"2 sqrt(m/W) = {2 * np.sqrt(m / W):.4f}")

# Scaling with W and with kT. For the wider interval at mid-band the node grid
# is too coarse to catch the largest error fully, so that degree comes out
# slightly too low and its ratio slightly below the true factor of four.
N_wide = crossing_degree(m, 4 * W, kT, tol)
N_mid_wide = crossing_degree(2 * W, 4 * W, kT, tol)
N_cold = crossing_degree(m, W, kT / 4, tol)
assert abs(N_wide / N0 - 2) < 0.04
assert abs(N_mid_wide / N_mid - 4) < 0.04
assert abs(N_cold / N0 - 4) < 0.08
print(f"W x 4, m fixed: N = {N_wide}, ratio {N_wide / N0:.3f}")
print(f"W x 4, mid-band: N = {N_mid_wide}, ratio {N_mid_wide / N_mid:.3f}")
print(f"kT / 4, m fixed: N = {N_cold}, ratio {N_cold / N0:.3f}")

# Chemical potential exactly at the bottom.
N_edge = crossing_degree(0.0, W, kT, tol)
N_edge_ellipse = ellipse_degree(0.0, W, kT, tol)
N_edge_cold = crossing_degree(0.0, W, kT / 4, tol)
N_edge_wide = crossing_degree(0.0, 4 * W, kT, tol)
assert abs(N_edge_ellipse / N_edge - 1) < 0.10
assert abs(N_edge_cold / N_edge - 2) < 0.05
assert abs(N_edge_wide / N_edge - 2) < 0.05
print(f"m = 0: N measured {N_edge}, ellipse {N_edge_ellipse:.0f}")
print(f"m = 0, kT / 4: N = {N_edge_cold}, ratio {N_edge_cold / N_edge:.3f}")
print(f"m = 0, W x 4: N = {N_edge_wide}, ratio {N_edge_wide / N_edge:.3f}")

# Slack in the bounds of the interval.
slack = 0.6
N_low = crossing_degree(m + slack, W + slack, kT, tol)
N_high = crossing_degree(m, W + slack, kT, tol)
assert abs(N_low / N0 - 2) < 0.05 and abs(N_high / N0 - 1) < 0.03
print(f"slack {slack:.1f} hartree at bottom: N = {N_low}")
print(f"slack {slack:.1f} hartree at top: N = {N_high}")

# Density matrix of a one-dimensional grid Hamiltonian, weak potential.
sites, spacing = 160, np.sqrt(0.1)
potential = 0.02 * np.cos(6 * np.pi * np.arange(sites) / sites)
H = np.diag(1 / spacing**2 + potential)
H -= (np.eye(sites, k=1) + np.eye(sites, k=-1)) / (2 * spacing**2)
levels, vectors = np.linalg.eigh(H)
width = levels[-1] - levels[0]
exact = (vectors * expit((levels[0] + m - levels) / kT)) @ vectors.T
N_matrix = crossing_degree(m, width, kT, tol)
c_matrix = coefficients(m, width, kT)
X = (2 * H - (levels[0] + levels[-1]) * np.eye(sites)) / width
previous, current = np.eye(sites), X.copy()
P = c_matrix[0] * previous + c_matrix[1] * current
for k in range(2, N_matrix + 1):
    previous, current = current, 2 * X @ current - previous
    P += c_matrix[k] * current
    if k == N_matrix // 2:
        half_error = np.linalg.norm(P - exact, 2)
full_error = np.linalg.norm(P - exact, 2)
assert full_error <= 1.01 * tol
assert half_error > 10 * tol
print(f"grid: {sites} points, spacing {spacing:.4f} bohr")
print(f"grid: spectral width = {width:.4f} hartree")
print(f"grid: degree {N_matrix}, matrix error {full_error:.2e}")
print(f"grid: degree {N_matrix // 2}, matrix error {half_error:.2e}")
print(f"grid: electrons 2 Tr P = {2 * np.trace(P):.6f}")
print(f"grid: electrons by diagonalization = {2 * np.trace(exact):.6f}")

print("ALL CHECKS PASSED")
```

Output:

```
width W = 20.0 hartree
m = mu - Emin = 0.20 hartree
kT = 0.0050 hartree, T = 1579 K
tolerance = 1e-06
pi*kT = 0.01571 hartree, pi*kT/m = 0.0785
ln(2/(pi*tol)) = 13.364
c_10: transform 5.775212e-02, pole sum 5.775212e-02
c_100: transform 5.316469e-03, pole sum 5.316469e-03
c_1000: transform -2.166547e-06, pole sum -2.166547e-06
kappa measured from coefficients = 0.0078875
kappa from ellipse = 0.0078875
kappa = pi kT/sqrt(m(W-m)) = 0.0078935
kappa = pi kT/sqrt(m W) = 0.0078540
error prefactor measured = 0.6451, 2/pi = 0.6366
m (hartree) | N measured | N ellipse | N sqrt(W m) law
0.05 | 857 | 859 | 851
0.10 | 1205 | 1203 | 1203
0.20 | 1696 | 1694 | 1702
0.40 | 2383 | 2382 | 2406
0.80 | 3334 | 3334 | 3403
mid-band: N measured 8501, ellipse 8507
N(m=0.2)/N(mid-band) = 0.1995
2 sqrt(m/W) = 0.2000
W x 4, m fixed: N = 3403, ratio 2.006
W x 4, mid-band: N = 33933, ratio 3.992
kT / 4, m fixed: N = 6768, ratio 3.991
m = 0: N measured 318, ellipse 337
m = 0, kT / 4: N = 637, ratio 2.003
m = 0, W x 4: N = 637, ratio 2.003
slack 0.6 hartree at bottom: N = 3385
slack 0.6 hartree at top: N = 1721
grid: 160 points, spacing 0.3162 bohr
grid: spectral width = 20.0024 hartree
grid: degree 1696, matrix error 8.36e-07
grid: degree 848, matrix error 6.47e-04
grid: electrons 2 Tr P = 19.699581
grid: electrons by diagonalization = 19.699582
ALL CHECKS PASSED
```
